# Suboxide depth profiles from angle-resolved photoemission: regularised inversion and its resolution limit: test program

```python
"""
Result under test: angle-resolved photoemission of a thin oxide on silicon fixes
only a few parameters of the suboxide depth profile f(z).
  y(theta) = 1/(lam_ref*mu) * integral_0^D f(z) exp(-z/(lam*mu)) dz,  mu = cos(theta)
f: suboxide Si density / crystalline Si density, 0 <= f <= 1;  z: depth (nm);
D: film thickness; lam, lam_ref: attenuation lengths in film and in reference Si.
Rows divided by their standard errors give a matrix A with singular values s_k.
Mode k can matter only if s_k*sqrt(D) > 1.  The profile is recovered by
  minimise |A x - b|^2 + alpha^2 |x|^2  with x >= 0,  x_j = f_j*sqrt(bin width).
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import lsq_linear
from scipy.special import expn

rng = np.random.default_rng(7)

# ---------------- inputs (rough typical values, lengths in nm) ----------------
D, lam, lam_ref = 2.0, 3.4, 3.1
layer_width, layer_amount = 0.6, 0.2        # full width; integral of f
rel_noise = 0.02
theta = np.arange(0.0, 66.0, 5.0)
n_bins = 60
a_si = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
n_si = 8 / a_si**3                          # atoms per nm^3
monolayer = 2 / a_si**2                     # atoms per nm^2 on Si(100)
oxide_density = 2.2                         # g/cm^3, rough
n_oxide = oxide_density / 60.08 * constants.N_A * 1e-21
centre = D - layer_width / 2


def true_profile(z):
    inside = np.abs(z - centre) <= layer_width / 2
    wave = 1 + np.cos(2 * np.pi * (z - centre) / layer_width)
    return np.where(inside, layer_amount / layer_width * wave, 0.0)


def signal(profile, angle_deg, lower, upper):
    """Forward model by adaptive quadrature of the continuous profile."""
    mu = math.cos(math.radians(angle_deg))
    val = quad(lambda z: float(profile(z)) * math.exp(-z / (lam * mu)),
               lower, upper, epsabs=1e-12)[0]
    return val / (lam_ref * mu)


def true_signal(angles):
    return np.array([signal(true_profile, t, D - layer_width, D) for t in angles])


y_true = true_signal(theta)
sigma = rel_noise * y_true


def build_matrix(angles, errors, thickness=D, length=lam, ref=lam_ref):
    mu = np.cos(np.radians(angles))[:, None]
    edges = np.linspace(0, thickness, n_bins + 1)
    h = edges[1] - edges[0]
    p = 1 / (length * mu)
    cell = (np.exp(-p * edges[:-1]) - np.exp(-p * edges[1:])) / p
    return cell / (ref * mu) / math.sqrt(h) / errors[:, None], edges, h


A, edges, h = build_matrix(theta, sigma)
mids = (edges[:-1] + edges[1:]) / 2
M = len(theta)
x_true = np.array([quad(lambda z: float(true_profile(z)), a, b)[0]
                   for a, b in zip(edges[:-1], edges[1:])]) / math.sqrt(h)
forward_error = np.max(np.abs((A @ x_true) * sigma / y_true - 1))
assert forward_error < 1e-3

# ---------------- singular values: bins against the continuum ----------------


def continuum_singular_values(angles, errors):
    node, weight = np.polynomial.legendre.leggauss(40)
    z, w = D * (node + 1) / 2, D * weight / 2
    mu = np.cos(np.radians(angles))[:, None]
    kern = np.exp(-z / (lam * mu)) / (lam_ref * mu) / errors[:, None]
    return np.linalg.svd(kern * np.sqrt(w), compute_uv=False)


U, s_bins, Vt = np.linalg.svd(A, full_matrices=False)
s = continuum_singular_values(theta, sigma)
assert np.all(np.abs(s_bins[:4] / s[:4] - 1) < 0.01)
visibility = s * math.sqrt(D)
n_pass = int(np.sum(visibility > 1))

# decay bound from the Taylor expansion of the centred kernel
mu_all = np.cos(np.radians(theta))
p_all = 1 / (lam * mu_all)
p_mid = (p_all.max() + p_all.min()) / 2
c = D * (p_all.max() - p_all.min()) / 4
g = 1 / (sigma * lam_ref * mu_all)
scale = math.sqrt(math.sinh(p_mid * D) / p_mid * np.sum(g**2 * np.exp(-p_all * D)))
bound = np.array([c**r * math.exp(c) / math.factorial(r) * scale for r in range(6)])
assert np.all(s[1:6] <= bound[1:6])
assert n_pass <= 4

# mode k changes sign k-1 times; extreme admissible pairs obey the visibility limit
for k in range(4):
    v = Vt[k]
    assert np.sum(v[1:] * v[:-1] < 0) == k
    pair_difference = np.where(v > 0, 1.0, -1.0) * math.sqrt(h)
    separation = abs(U[:, k] @ (A @ pair_difference))
    limit = s_bins[k] * math.sqrt(D)
    assert 0.7 * limit < separation <= limit * (1 + 1e-9)

# four times as many angles do not add a mode
theta_dense = np.linspace(0, 65, 4 * M)
s_dense = continuum_singular_values(theta_dense, rel_noise * true_signal(theta_dense))
n_pass_dense = int(np.sum(s_dense * math.sqrt(D) > 1))
assert n_pass_dense == n_pass

# scatter of unregularised mode coefficients over repeated measurements
noisy = y_true[:, None] + sigma[:, None] * rng.standard_normal((M, 4000))
coef = np.linalg.lstsq(A @ Vt[:3].T, noisy / sigma[:, None], rcond=None)[0]
assert np.all(np.abs(coef.std(axis=1) * s_bins[:3] - 1) < 0.06)

# ---------------- regularised non-negative inversion ----------------


def invert(mat, b, alpha):
    """Newton iteration for u in alpha^2 u + mat (mat^T u)_+ = b; x = (mat^T u)_+."""
    eye = alpha**2 * np.eye(len(b))

    def gradient(u):
        return alpha**2 * u + mat @ np.maximum(mat.T @ u, 0) - b

    u = np.linalg.solve(eye + mat @ mat.T, b)
    for _ in range(500):
        grad = gradient(u)
        if np.linalg.norm(grad) < 1e-7 * np.linalg.norm(b):
            return np.maximum(mat.T @ u, 0)
        active = mat[:, mat.T @ u > 0]
        step = -np.linalg.solve(eye + active @ active.T, grad)
        start_slope = abs(grad @ step)
        t = 1.0
        if gradient(u + step) @ step > 1e-6 * start_slope:
            low, high = 0.0, 1.0
            for _ in range(50):
                t = (low + high) / 2
                if gradient(u + t * step) @ step > 0:
                    high = t
                else:
                    low = t
        u = u + t * step
    raise AssertionError("Newton iteration did not converge")


def misfit(mat, b, alpha):
    return float(np.sum((mat @ invert(mat, b, alpha) - b)**2))


b_meas = (y_true + sigma * rng.standard_normal(M)) / sigma
chi_best = misfit(A, b_meas, 0.1)
low, high = math.log(0.1), math.log(1e4)
for _ in range(40):
    middle = (low + high) / 2
    if misfit(A, b_meas, math.exp(middle)) > chi_best + 1:
        high = middle
    else:
        low = middle
alpha = math.exp((low + high) / 2)
x_rec = invert(A, b_meas, alpha)
chi_rec = float(np.sum((A @ x_rec - b_meas)**2))
assert abs(chi_rec - chi_best - 1) < 1e-3
ladder = [misfit(A, b_meas, q) for q in (1, 3, 10, 30, 100, 300)]
assert np.all(np.diff(ladder) > -1e-4)

# the same minimum from a general bounded least-squares solver
stacked = np.vstack([A, alpha * np.eye(n_bins)])
target = np.concatenate([b_meas, np.zeros(n_bins)])
other = lsq_linear(stacked, target, bounds=(0, np.inf), method="bvls",
                   tol=1e-14, max_iter=1000).x
cost_rec = np.sum((stacked @ x_rec - target)**2)
cost_other = np.sum((stacked @ other - target)**2)
assert abs(cost_rec / cost_other - 1) < 1e-5
assert np.linalg.norm(x_rec - other) < 0.01 * np.linalg.norm(other)

influence = A @ np.linalg.solve(A.T @ A + alpha**2 * np.eye(n_bins), A.T)
n_eff = float(np.sum(s**2 / (s**2 + alpha**2)))
assert abs(np.trace(influence) - n_eff) < 0.01


def amount_and_height(x, bin_edges):
    step = bin_edges[1] - bin_edges[0]
    z = (bin_edges[:-1] + bin_edges[1:]) / 2
    return n_si * np.sum(x) * math.sqrt(step), bin_edges[-1] - np.sum(x * z) / np.sum(x)


N_true = n_si * layer_amount
height_true = D - centre
N_rec, height_rec = amount_and_height(x_rec, edges)

# noise-free data: effect of the sign constraint
x_clean = invert(A, y_true / sigma, alpha)
x_free = A.T @ np.linalg.solve(A @ A.T + alpha**2 * np.eye(M), y_true / sigma)
err_clean = np.linalg.norm(x_clean - x_true) / np.linalg.norm(x_true)
err_free = np.linalg.norm(x_free - x_true) / np.linalg.norm(x_true)
assert x_free.min() < 0 and err_clean < err_free
N_clean, height_clean = amount_and_height(x_clean, edges)

# repeated measurements at the same alpha
runs = np.array([amount_and_height(invert(A, y_true / sigma + rng.standard_normal(M),
                                          alpha), edges) for _ in range(200)])
N_spread, height_spread = runs.std(axis=0)
line_spread = rel_noise / math.sqrt(np.sum((p_all - p_all.mean())**2))
assert height_spread < 1.1 * line_spread
assert abs(runs[:, 1].mean() - height_true) < 0.1

# two layers of equal amount and mean depth, widths in the ratio 1:3


def box_signal(width):
    return np.array([signal(lambda z: layer_amount / width, t,
                            centre - width / 2, centre + width / 2) for t in theta])


box_distance = np.linalg.norm((box_signal(0.2) - box_signal(0.6)) / sigma)
assert box_distance < 1

# ---------------- neglected effects ----------------
# elastic scattering, isotropic transport model with single-scattering albedo
albedo = 0.1
tau_edges = np.linspace(0, 15, 751)
tau = (tau_edges[:-1] + tau_edges[1:]) / 2


def primitive(x):
    return np.sign(x) * (1 - expn(2, np.abs(x)))


scatter = primitive(tau_edges[None, 1:] - tau[:, None]) \
    - primitive(tau_edges[None, :-1] - tau[:, None])
escape = np.linalg.solve(np.eye(len(tau)) - albedo / 2 * scatter,
                         np.exp(-tau[:, None] / mu_all[None, :]))
surface_row = primitive(tau_edges[1:]) - primitive(tau_edges[:-1])
surface_escape = 1 + albedo / 2 * surface_row @ escape
node, weight = np.polynomial.legendre.leggauss(60)
node, weight = (node + 1) / 2, weight / 2
H = np.ones(60)


def h_function(mu, H_nodes):
    integral = np.sum(weight * node * H_nodes / (mu[:, None] + node), axis=1)
    return 1 / (math.sqrt(1 - albedo) + albedo / 2 * integral)


for _ in range(100):
    H = h_function(node, H)
assert np.max(np.abs(surface_escape / h_function(mu_all, H) - 1)) < 2e-3

z_fine = D - layer_width + layer_width * (np.arange(600) + 0.5) / 600
f_fine = true_profile(z_fine)
lam_total, ref_total = lam * (1 - albedo), lam_ref * (1 - albedo)
y_elastic = np.array([
    np.sum(f_fine * np.interp(z_fine / lam_total, tau, escape[:, i])) * layer_width / 600
    / (ref_total * np.sum(escape[:, i]) * (tau_edges[1] - tau_edges[0]))
    for i in range(M)])

focusing = 1 + 0.1 * (np.exp(-(theta / 8)**2) + np.exp(-((theta - 45) / 8)**2))
y_diffraction = y_true / focusing
y_si4 = n_oxide / n_si * lam / lam_ref * (1 - np.exp(-(D - layer_width) * p_all))
y_leak = y_true + 0.01 * y_si4
gl_node, gl_weight = np.polynomial.legendre.leggauss(5)
y_accept = sum(w / 2 * true_signal(theta + 4 * q) for q, w in zip(gl_node, gl_weight))


def refit(y, **changes):
    mat, e, _ = build_matrix(theta, sigma, **changes)
    N, height = amount_and_height(invert(mat, y / sigma, alpha), e)
    return 100 * (N / N_clean - 1), height - height_clean


effects = [
    ("elastic scattering, albedo 0.1", refit(y_elastic)),
    ("both attenuation lengths +10 %", refit(y_true, length=1.1 * lam, ref=1.1 * lam_ref)),
    ("both lengths and thickness +10 %", refit(y_true, length=1.1 * lam,
                                              ref=1.1 * lam_ref, thickness=1.1 * D)),
    ("assumed thickness +0.1 nm", refit(y_true, thickness=D + 0.1)),
    ("10 % diffraction peaks in reference", refit(y_diffraction)),
    ("1 % of Si4+ signal leaks in", refit(y_leak)),
    ("acceptance +-4 degrees", refit(y_accept)),
]

# ---------------- output ----------------
print(f"film thickness {D:.1f} nm; attenuation lengths {lam:.1f} (film), {lam_ref:.1f} (Si) nm")
print(f"angles {theta[0]:.0f} to {theta[-1]:.0f} deg, number {M}; noise {100*rel_noise:.1f} %; bins {n_bins}")
print(f"Si density {n_si:.2f} nm^-3; Si in oxide {n_oxide:.2f} nm^-3; monolayer {monolayer:.2f} nm^-2")
print(f"true layer: width {layer_width:.1f} nm, amount {N_true:.2f} nm^-2 = {N_true/monolayer:.2f} monolayers")
print(f"signal ratio y at 0 deg {y_true[0]:.5f}, at 65 deg {y_true[-1]:.5f}")
print(f"largest relative binning error of the signal {forward_error:.1e}")
print(f"expansion parameter c {c:.4f}")
print("mode | s_k (nm^-1/2) | upper bound | s_k*sqrt(D) | true-profile component (sigma)")
for k in range(5):
    comp = abs(U[:, k] @ (A @ x_true))
    b_text = f"{bound[k]:.3g}" if k else "-"
    print(f"  {k+1}  | {s[k]:.4g} | {b_text} | {visibility[k]:.4g} | {comp:.3g}")
print(f"modes with s_k*sqrt(D) > 1: {n_pass}; with {4*M} angles: {n_pass_dense}")
print(f"noise at which the next mode reaches 1: {100*rel_noise*visibility[n_pass]:.4f} %")
print(f"alpha {alpha:.2f} nm^-1/2; best chi2 {chi_best:.2f}; chosen chi2 {chi_rec:.2f}")
print(f"effective number of fitted parameters {n_eff:.2f}")
print("depth (nm) | true f | recovered f | noise-free f | noise-free f, no sign constraint")
for j in (5, 20, 32, 41, 47, 50, 53, 56, 59):
    vals = np.array([x_true[j], x_rec[j], x_clean[j], x_free[j]]) / math.sqrt(h)
    print(f"  {mids[j]:.3f} | " + " | ".join(f"{q:.3f}" for q in vals))
print(f"relative profile error, noise-free: constrained {err_clean:.3f}, unconstrained {err_free:.3f}")
print(f"amount (nm^-2): true {N_true:.2f}, recovered {N_rec:.2f}, noise-free {N_clean:.2f}")
print(f"mean height above Si (nm): true {height_true:.3f}, recovered {height_rec:.3f}, noise-free {height_clean:.3f}")
print(f"200 repeats, mean: amount {runs[:,0].mean():.2f} nm^-2, height {runs[:,1].mean():.3f} nm")
print(f"200 repeats, spread: amount {N_spread:.2f} nm^-2, height {height_spread:.3f} nm")
print(f"height spread of a straight-line fit of the logarithm {line_spread:.3f} nm")
print(f"data distance of 0.2 nm and 0.6 nm wide layers {box_distance:.3f} sigma in total")
print(f"elastic scattering changes y by {100*(y_elastic[0]/y_true[0]-1):.2f} % at 0 deg, "
      f"{100*(y_elastic[-1]/y_true[-1]-1):.2f} % at 65 deg")
print("neglected effect | change of amount (%) | change of mean height (nm)")
for name, (d_amount, d_height) in effects:
    print(f"  {name} | {d_amount:+.2f} | {d_height:+.3f}")
print("success")
```

Output:

```
film thickness 2.0 nm; attenuation lengths 3.4 (film), 3.1 (Si) nm
angles 0 to 65 deg, number 14; noise 2.0 %; bins 60
Si density 49.94 nm^-3; Si in oxide 22.05 nm^-3; monolayer 6.78 nm^-2
true layer: width 0.6 nm, amount 9.99 nm^-2 = 1.47 monolayers
signal ratio y at 0 deg 0.03915, at 65 deg 0.04690
largest relative binning error of the signal 4.5e-05
expansion parameter c 0.2009
mode | s_k (nm^-1/2) | upper bound | s_k*sqrt(D) | true-profile component (sigma)
  1  | 1872 | - | 2647 | 186
  2  | 134.2 | 468 | 189.8 | 23.4
  3  | 3.847 | 47 | 5.44 | 0.496
  4  | 0.06448 | 3.15 | 0.09119 | 0.000385
  5  | 0.0006982 | 0.158 | 0.0009874 | 7.18e-05
modes with s_k*sqrt(D) > 1: 3; with 56 angles: 3
noise at which the next mode reaches 1: 0.1824 %
alpha 11.42 nm^-1/2; best chi2 6.15; chosen chi2 7.15
effective number of fitted parameters 2.09
depth (nm) | true f | recovered f | noise-free f | noise-free f, no sign constraint
  0.183 | 0.000 | 0.000 | 0.000 | -0.067
  0.683 | 0.000 | 0.000 | 0.000 | 0.058
  1.083 | 0.000 | 0.000 | 0.000 | 0.132
  1.383 | 0.000 | 0.101 | 0.154 | 0.174
  1.583 | 0.447 | 0.257 | 0.251 | 0.197
  1.683 | 0.660 | 0.324 | 0.293 | 0.207
  1.783 | 0.547 | 0.385 | 0.330 | 0.216
  1.883 | 0.220 | 0.440 | 0.363 | 0.225
  1.983 | 0.007 | 0.490 | 0.392 | 0.232
relative profile error, noise-free: constrained 0.615, unconstrained 0.751
amount (nm^-2): true 9.99, recovered 10.13, noise-free 9.92
mean height above Si (nm): true 0.300, recovered 0.257, noise-free 0.310
200 repeats, mean: amount 9.92 nm^-2, height 0.310 nm
200 repeats, spread: amount 0.15 nm^-2, height 0.032 nm
height spread of a straight-line fit of the logarithm 0.045 nm
data distance of 0.2 nm and 0.6 nm wide layers 0.517 sigma in total
elastic scattering changes y by 4.24 % at 0 deg, -1.75 % at 65 deg
neglected effect | change of amount (%) | change of mean height (nm)
  elastic scattering, albedo 0.1 | +7.03 | -0.101
  both attenuation lengths +10 % | +7.67 | -0.104
  both lengths and thickness +10 % | +9.91 | +0.033
  assumed thickness +0.1 nm | +0.62 | +0.079
  10 % diffraction peaks in reference | -5.17 | +0.049
  1 % of Si4+ signal leaks in | +2.95 | +0.040
  acceptance +-4 degrees | +0.34 | -0.009
success
```
